# Dose matching across a layer boundary: P through polycrystalline Si into SiO₂

## Problem

Phosphorus is implanted with a dose $D$ = 2.0 × 10¹⁵ cm⁻² through a polycrystalline Si layer of thickness $t$ = 100 nm into SiO₂, which fills the half-space below. The depth $x$ is measured from the top surface.

In either material alone, the ions are taken to stop in a Gaussian profile with projected range $R_i$ and straggle (standard deviation) $s_i$. The values below are assumed parameters, so all results belong to this model.

| Layer | $i$ | Assumed $R_i$ (nm) | Assumed $s_i$ (nm) |
|---|---|---|---|
| Polycrystalline Si | 1 | 70 | 25 |
| SiO₂ | 2 | 60 | 20 |

**(a)** Find the oxide thickness $t_2$ that stops the same dose as the top layer, and the profile in the oxide.

**(b)** Find the dose in the oxide and the concentration on each side of the boundary.

**(c)** How far below the boundary does the concentration fall to $N_c$ = 1.0 × 10¹⁸ cm⁻³?

**(d)** Construct a Monte Carlo rule that samples the profile. How many ions are needed to estimate the dose lying more than $d$ = 30 nm below the boundary with a relative standard deviation $\varepsilon$ = 0.01?

## Solution

### Premises and notation

Define the standard normal density and its upper tail,

$$g(z)=\frac{e^{-z^2/2}}{\sqrt{2\pi}},\qquad G(z)=\int_z^\infty g(u)\,du=\frac12\operatorname{erfc}\frac{z}{\sqrt2}.$$

The single-material profiles are

$$N_i(x)=\frac{D}{s_i}\,g\!\left(\frac{x-R_i}{s_i}\right).$$

The two-layer profile $N(x)$ rests on three premises:

1. Each Gaussian is normalised to $D$ on the whole line. Its tail at $x<0$ counts as dose stopped above the boundary. For the top layer this tail holds the fraction $G(R_1/s_1)$ = 0.26 % of the dose.
2. The oxide leaves the profile above it unchanged: $N(x)=N_1(x)$ for $x<t$.
3. For the ions that cross the boundary, the top layer acts like an oxide layer of thickness $t_2$ that stops the same dose.

### (a) Equivalent thickness and oxide profile

The substitution $z=(x-R_i)/s_i$ gives the dose stopped above a depth $a$ in material $i$:

$$\int_{-\infty}^{a}N_i(x)\,dx=D\left[1-G\!\left(\frac{a-R_i}{s_i}\right)\right].$$

Equating this dose for material 1 at $a=t$ and material 2 at $a=t_2$ yields

$$G\!\left(\frac{t-R_1}{s_1}\right)=G\!\left(\frac{t_2-R_2}{s_2}\right).$$

Since $G'=-g<0$, the two arguments are equal. Call their common value $z_t$. Then

$$z_t=\frac{t-R_1}{s_1},\qquad \boxed{t_2=R_2+(t-R_1)\frac{s_2}{s_1}}.$$

With the data,

$z_t$ = (100 nm − 70 nm)/(25 nm) = 1.20,

$t_2$ = 60 nm + 1.20 × 20 nm = 84 nm.

A point at depth $x>t$ lies $x-t$ below the boundary. By premise 3 it corresponds to the depth $x-t+t_2$ in bare oxide, so

$$\boxed{N(x)=N_2(x-t+t_2)=\frac{D}{s_2}\,g\!\left(z_t+\frac{x-t}{s_2}\right)},\qquad x>t.$$

### (b) Oxide dose and boundary concentrations

Integrating the oxide profile from $t$ to infinity gives

$D_{\mathrm{ox}}=D\,G(z_t)$ = 2.0 × 10¹⁵ cm⁻² × 0.115 = 2.30 × 10¹⁴ cm⁻².

The dose above the boundary is $D[1-G(z_t)]$, so the two parts add up to $D$. The shift is what secures this balance: joining $N_1(x)$ to the unshifted $N_2(x)$ at $x=t$ would give a total of $D[1-G(z_t)+G((t-R_2)/s_2)]$, which is 90.8 % of the implanted dose.

With $g(z_t)$ = 0.194, the concentrations just above and just below the boundary are

$N(t^-)=Dg(z_t)/s_1$ = 2.0 × 10¹⁵ cm⁻² × 0.194/(2.50 × 10⁻⁶ cm) = 1.55 × 10²⁰ cm⁻³,

$N(t^+)=Dg(z_t)/s_2$ = 2.0 × 10¹⁵ cm⁻² × 0.194/(2.00 × 10⁻⁶ cm) = 1.94 × 10²⁰ cm⁻³.

The profile therefore jumps by the factor

$N(t^+)/N(t^-)=s_1/s_2$ = 1.25.

### (c) Depth of a given concentration

Because $z_t>0$, the oxide profile decreases monotonically from $N(t^+)>N_c$ and crosses $N_c$ once. Write the crossing depth as $x_c$ and set $z_c=z_t+(x_c-t)/s_2$. The condition $Dg(z_c)/s_2=N_c$ gives

$$z_c=\sqrt{2\ln\frac{D}{\sqrt{2\pi}\,s_2N_c}},\qquad x_c-t=s_2(z_c-z_t).$$

Here $D/(\sqrt{2\pi}\,s_2)$ = 3.99 × 10²⁰ cm⁻³, so $z_c$ = 3.46 and

$x_c-t$ = 20 nm × (3.46 − 1.20) = 45.2 nm.

### (d) Monte Carlo sampling

For each ion, draw an independent standard normal number $z$ and place the ion at

$$x(z)=\begin{cases}R_1+s_1z, & z<z_t,\\ t+s_2(z-z_t), & z\ge z_t.\end{cases}$$

This map is continuous and increasing, with $x(z_t)=t$. The concentration it generates is $Dg(z)/(dx/dz)$, which equals $Dg(z)/s_1$ above the boundary and $Dg(z)/s_2$ below it. It thus reproduces $N(x)$ in both layers.

An ion lands deeper than $t+d$ when $z$ exceeds

$z_d=z_t+d/s_2$ = 1.20 + (30 nm)/(20 nm) = 2.70.

This happens with probability $p=G(z_d)$ = 0.00347, so the dose to be estimated is $Dp$ = 6.93 × 10¹² cm⁻².

Among $n$ ions, the number $k$ that land there is binomial, with mean $np$ and variance $np(1-p)$. The estimate $Dk/n$ therefore has mean $Dp$ and relative standard deviation

$$\varepsilon=\sqrt{\frac{1-p}{np}},\qquad\text{so that}\qquad n=\frac{1-p}{p\,\varepsilon^2}.$$

For $\varepsilon$ = 0.01, the run needs $n$ = 2.87 × 10⁶ ions, of which on average 9970 land more than 30 nm below the boundary.